# Filling a parabolic quantum well: density, width and subband spacing: test program

```python
"""Self-consistent filling of a parabolic quantum well (Hartree, zero temperature).

Result under test: electrons in the well omega^2 z^2/2 form a slab of density
n0 = omega^2/(4 pi) and width w = N/n0, where N is the sheet density. The lowest
subband spacing falls from omega towards 3 pi^2/(2 w^2).
Effective atomic units: hbar = mass = e^2/kappa = 1; length a*, energy Ha*.
V is the total potential energy, n the volume density, mu the Fermi level.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import gamma

omega = 0.5
n0 = omega**2 / (4 * np.pi)
k_fermi = (3 * np.pi**2 * n0) ** (1 / 3)


def fill_subbands(levels, sheet):
    """Fill two-dimensional subbands (two spins, density of states 1/pi)."""
    for count in range(1, len(levels)):
        mu = (np.pi * sheet + levels[:count].sum()) / count
        if mu <= levels[count]:
            return mu, (mu - levels[:count]) / np.pi
    raise RuntimeError("too few subbands were computed")


def make_grid(width, step):
    half_points = int(np.ceil((width / 2 + 9.0) / step))
    return step * np.arange(-half_points, half_points + 1)


def slab_potential(z, width):
    return 0.5 * omega**2 * np.clip(np.abs(z) - width / 2, 0, None) ** 2


def subbands(potential, step, number):
    off_diagonal = np.full(len(potential) - 1, -0.5 / step**2)
    levels, vectors = eigh_tridiagonal(potential + 1 / step**2, off_diagonal,
                                       select="i", select_range=(0, number - 1))
    return levels, vectors**2 / step


def solve_gas(sheet, step=0.1):
    """Iterate Schroedinger and Poisson equations to self-consistency."""
    width = sheet / n0
    z = make_grid(width, step)
    distance = np.abs(z[:, None] - z[None, :])
    potential = slab_potential(z, width)
    number = int(1.3 * k_fermi * width / np.pi) + 6
    laplace_diagonal = np.full(len(z), 2 / step**2)
    laplace_diagonal[[0, -1]] = 1 / step**2
    for iteration in range(800):
        levels, shapes = subbands(potential, step, number)
        mu, filling = fill_subbands(levels, sheet)
        density = shapes[:, :len(filling)] @ filling
        new_potential = (0.5 * omega**2 * z**2
                         - 2 * np.pi * step * (distance @ density))
        residual = new_potential - potential
        if np.ptp(residual) < 1e-8:
            break
        # Screened update: local density of states damps charge sloshing.
        slope = np.concatenate(([0.0], np.diff(residual) / step, [0.0]))
        source = -np.diff(slope) / step
        local_dos = shapes[:, :len(filling)].sum(axis=1) / np.pi
        bands = np.zeros((3, len(z)))
        bands[0, 1:] = -1 / step**2
        bands[1] = laplace_diagonal + 4 * np.pi * local_dos
        bands[2, :-1] = -1 / step**2
        potential = potential + 0.6 * solve_banded((1, 1), bands, source)
    else:
        raise RuntimeError("self-consistency was not reached")
    kinetic = (filling @ levels[:len(filling)] - step * density @ potential
               + 0.5 * np.pi * np.sum(filling**2))
    middle = np.abs(z) < width / 4
    occupied = len(filling)
    return SimpleNamespace(
        sheet=sheet, width=width, z=z, step=step, density=density,
        distance=distance, kinetic=kinetic, occupied=occupied,
        rms_width=np.sqrt(12 * step * np.sum(density * z**2) / sheet),
        middle_density=density[middle].mean(),
        fermi_energy=mu - potential[middle].mean(),
        spacing=levels[1] - levels[0],
        fermi_spacing=levels[occupied] - levels[occupied - 1],
        spill=step * density[np.abs(z) > width / 2].sum())


def electrostatic_excess(gas, density):
    """Energy above the ideal slab: wall term plus squared field difference."""
    edges = gas.z + gas.step / 2
    slab_charge = n0 * np.clip(edges + gas.width / 2, 0, gas.width)
    field = -4 * np.pi * (gas.step * np.cumsum(density) - slab_charge)
    wall = gas.step * np.sum(slab_potential(gas.z, gas.width) * density)
    return wall + gas.step * np.sum(field**2) / (8 * np.pi)


def direct_electrostatic_energy(gas, density):
    """Double integral; the last term corrects quadrature at the kink z = z'."""
    h = gas.step
    well = 0.5 * omega**2 * h * np.sum(density * gas.z**2)
    pair = h**2 * density @ gas.distance @ density
    pair += h**3 / 6 * np.sum(density**2)
    return well - np.pi * pair


gases = [solve_gas(sheet) for sheet in (0.1, 0.2, 0.4, 0.8, 1.2)]
main, wide, widest = gases[2], gases[3], gases[4]

# Uniform density, width and bulk Fermi energy.
assert abs(main.middle_density / n0 - 1) < 0.05
assert abs(widest.middle_density / n0 - 1) < 0.02
assert abs(main.rms_width / main.width - 1) < 0.06
assert abs(widest.rms_width / widest.width - 1) < 0.01
assert abs(widest.fermi_energy / (k_fermi**2 / 2) - 1) < 0.03

# Exact electrostatic decomposition, for two quite different densities.
gaussian = np.exp(-0.5 * (main.z / (main.width / 6)) ** 2)
gaussian *= main.sheet / (main.step * gaussian.sum())
slab_energy = -omega**2 * main.sheet * main.width**2 / 24
for trial_density in (main.density, gaussian):
    direct = direct_electrostatic_energy(main, trial_density) - slab_energy
    assert abs(direct / electrostatic_excess(main, trial_density) - 1) < 0.01

# Variational comparison with electrons in a hard box of the slab width.
variational = []
for gas in (main, widest):
    j = np.arange(1, 60)
    box_levels = np.pi**2 * j**2 / (2 * gas.width**2)
    _, box_filling = fill_subbands(box_levels, gas.sheet)
    j = j[:len(box_filling)]
    waves = np.sin(np.pi * j * (gas.z[:, None] / gas.width + 0.5)) ** 2
    box_density = 2 / gas.width * (waves @ box_filling)
    box_density[np.abs(gas.z) > gas.width / 2] = 0
    box_kinetic = (box_filling @ box_levels[:len(j)]
                   + 0.5 * np.pi * np.sum(box_filling**2))
    box_total = box_kinetic + electrostatic_excess(gas, box_density)
    gas_total = gas.kinetic + electrostatic_excess(gas, gas.density)
    assert gas_total < box_total
    variational.append((gas.sheet, gas_total / gas.sheet, box_total / gas.sheet))

# The edge is a surface property: its cost stops growing with the filling.
excesses = [electrostatic_excess(gas, gas.density) for gas in gases]
assert abs(excesses[4] / excesses[3] - 1) < 0.15

# First electrons: linear fall of the spacing, measured on one common grid.
dilute = solve_gas(0.001)
bare_levels, _ = subbands(0.5 * omega**2 * dilute.z**2, dilute.step, 2)
bare_spacing = bare_levels[1] - bare_levels[0]
assert abs(bare_spacing / omega - 1) < 0.002
measured_slope = (dilute.spacing - bare_spacing) / dilute.sheet
formula_slope = -np.sqrt(2 * np.pi / omega)
assert abs(measured_slope / formula_slope - 1) < 0.03

# Rigid slab potential: penetration length of its half-parabolic walls.
wall_length = gamma(0.25) / (2 * gamma(0.75) * np.sqrt(omega))
rigid_levels, _ = subbands(slab_potential(widest.z, widest.width), widest.step, 2)
rigid_spacing = rigid_levels[1] - rigid_levels[0]
rigid_formula = 1.5 * np.pi**2 / (widest.width + 2 * wall_length) ** 2
assert abs(rigid_spacing / rigid_formula - 1) < 0.005

# Self-consistent spacing: monotonic fall and box width growing like N/n0.
spacings = np.array([gas.spacing for gas in gases])
assert bare_spacing > spacings[0] and np.all(np.diff(spacings) < 0)
level_widths = np.sqrt(1.5 * np.pi**2 / spacings)
growth = (level_widths[4] - level_widths[3]) / (widest.width - wide.width)
assert abs(growth - 1) < 0.10
fermi_formula = np.pi * k_fermi / (widest.width + np.pi * k_fermi / omega)
assert abs(widest.fermi_spacing / fermi_formula - 1) < 0.10

# Grid convergence.
coarse = solve_gas(main.sheet, step=0.2)
grid_change = abs(coarse.spacing / main.spacing - 1)
assert grid_change < 0.005

mass_ratio, kappa = 0.07, 13.0
bohr = sc.physical_constants["Bohr radius"][0]
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
length_nm = kappa / mass_ratio * bohr * 1e9
energy_mev = mass_ratio / kappa**2 * hartree_ev * 1e3
length_cm = length_nm * 1e-7

print(f"well frequency omega = {omega:.3f} Ha*")
print(f"slab density n0 = {n0:.5f} a*^-3")
print(f"bulk Fermi wave number = {k_fermi:.4f} a*^-1")
print(f"bulk Fermi energy = {k_fermi**2 / 2:.4f} Ha*")
print("Table A: N [a*^-2], w=N/n0 [a*], rms width [a*], middle n/n0")
for gas in gases:
    print(f"  {gas.sheet:.1f} {gas.width:8.3f} {gas.rms_width:8.3f}"
          f" {gas.middle_density / n0:8.4f}")
print("Table B: N [a*^-2], filled subbands, E2-E1 [Ha*],")
print("  spacing across Fermi level [Ha*], box width from E2-E1 [a*]")
for gas, level_width in zip(gases, level_widths):
    print(f"  {gas.sheet:.1f} {gas.occupied:3d} {gas.spacing:9.5f}"
          f" {gas.fermi_spacing:9.5f} {level_width:8.3f}")
print("Table C: N [a*^-2], charge beyond w/2, both sides [a*^-2],")
print("  electrostatic excess [Ha* a*^-2]")
for gas, excess in zip(gases, excesses):
    print(f"  {gas.sheet:.1f} {gas.spill:9.5f} {excess:9.5f}")
print("Profile at N = 0.4 a*^-2: z/w, n/n0")
for fraction in (0, 0.125, 0.25, 0.375, 0.5, 0.625):
    value = np.interp(fraction * main.width, main.z, main.density) / n0
    print(f"  {fraction:.3f} {value:8.4f}")
print("Kinetic energy + excess per electron [Ha*]: N, gas, box trial")
for sheet, gas_value, box_value in variational:
    print(f"  {sheet:.1f} {gas_value:8.4f} {box_value:8.4f}")
print(f"initial slope of E2-E1, solved = {measured_slope:.3f} Ha* a*^2")
print(f"initial slope of E2-E1, formula = {formula_slope:.3f} Ha* a*^2")
print(f"rigid wall length = {wall_length:.4f} a*")
print(f"rigid slab E2-E1 at N=1.2, solved = {rigid_spacing:.6f} Ha*")
print(f"rigid slab E2-E1 at N=1.2, formula = {rigid_formula:.6f} Ha*")
print(f"growth of box width per growth of w, N 0.8 to 1.2 = {growth:.4f}")
print(f"Fermi-level spacing formula at N=1.2 = {fermi_formula:.5f} Ha*")
print(f"Fermi energy in slab at N=1.2 = {widest.fermi_energy:.4f} Ha*")
print(f"change of E2-E1 on doubling grid step = {100 * grid_change:.3f} %")
print(f"mass ratio = {mass_ratio:.2f}, dielectric constant = {kappa:.1f}")
print(f"a* = {length_nm:.3f} nm, Ha* = {energy_mev:.3f} meV")
print(f"n0 = {n0 / length_cm**3:.3e} cm^-3")
print(f"N = 0.4 a*^-2 = {main.sheet / length_cm**2:.3e} cm^-2")
print(f"w at N=0.4 = {main.width * length_nm:.1f} nm")
print(f"omega = {omega * energy_mev:.3f} meV")
print(f"E2-E1 at N=0.4 = {main.spacing * energy_mev:.3f} meV")
print("success")
```

Output:

```
well frequency omega = 0.500 Ha*
slab density n0 = 0.01989 a*^-3
bulk Fermi wave number = 0.8383 a*^-1
bulk Fermi energy = 0.3513 Ha*
Table A: N [a*^-2], w=N/n0 [a*], rms width [a*], middle n/n0
  0.1    5.027    6.150   0.9602
  0.2   10.053   10.682   0.9874
  0.4   20.106   20.432   1.0014
  0.8   40.212   40.378   0.9998
  1.2   60.319   60.429   1.0000
Table B: N [a*^-2], filled subbands, E2-E1 [Ha*],
  spacing across Fermi level [Ha*], box width from E2-E1 [a*]
  0.1   2   0.20032   0.26444    8.597
  0.2   3   0.09168   0.16692   12.708
  0.4   6   0.03035   0.10626   22.086
  0.8  11   0.00844   0.05699   41.880
  1.2  17   0.00386   0.04123   61.919
Table C: N [a*^-2], charge beyond w/2, both sides [a*^-2],
  electrostatic excess [Ha* a*^-2]
  0.1   0.01555   0.00201
  0.2   0.01557   0.00195
  0.4   0.01597   0.00193
  0.8   0.01502   0.00191
  1.2   0.01602   0.00190
Profile at N = 0.4 a*^-2: z/w, n/n0
  0.000   1.0057
  0.125   0.9933
  0.250   1.0016
  0.375   0.9979
  0.500   0.4979
  0.625   0.0065
Kinetic energy + excess per electron [Ha*]: N, gas, box trial
  0.4   0.2093   0.3102
  1.2   0.2103   0.2984
initial slope of E2-E1, solved = -3.544 Ha* a*^2
initial slope of E2-E1, formula = -3.545 Ha* a*^2
rigid wall length = 2.0921 a*
rigid slab E2-E1 at N=1.2, solved = 0.003558 Ha*
rigid slab E2-E1 at N=1.2, formula = 0.003558 Ha*
growth of box width per growth of w, N 0.8 to 1.2 = 0.9966
Fermi-level spacing formula at N=1.2 = 0.04015 Ha*
Fermi energy in slab at N=1.2 = 0.3515 Ha*
change of E2-E1 on doubling grid step = 0.005 %
mass ratio = 0.07, dielectric constant = 13.0
a* = 9.828 nm, Ha* = 11.271 meV
n0 = 2.096e+16 cm^-3
N = 0.4 a*^-2 = 4.142e+11 cm^-2
w at N=0.4 = 197.6 nm
omega = 5.635 meV
E2-E1 at N=0.4 = 0.342 meV
success
```
